# Fluoride depletion of a dilute HF bath by oxide etching: verification in Python

```python
"""
Result under test: the fraction of bath fluoride bound by dissolved oxide is
    f = 6 * n_ox * (2*N*pi*R^2*d) * m_HF / (w * rho_bath * V)
n_ox: SiO2 units per volume, N: wafers, R: wafer radius, d: depth per face,
m_HF: molecular mass, w: HF mass fraction, rho_bath, V: bath density, volume.
Also tested: the linear response of the HF2- concentration to this loss,
with the two protons released per SiF6(2-) included or left out.
Lengths are in angstrom, energies in eV, masses in u. Equilibrium
concentrations are relative to the standard concentration of 1 mol/L.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize

# Inputs
wafers = 50
radius = 1.5e9
depth = 100.0
volume = 3.0e28
mass_fraction = 0.005
oxide_density = 0.022
bath_density = 0.60
mass_HF = 1.008 + 18.998
mass_SiO2 = 28.085 + 2 * 15.999
temperature = 298.15
dG_dissociation = 0.19
dG_bifluoride = -0.04
F_per_Si = 6
H_per_Si = 2

# Stoichiometry from conservation of Si, O, F, H and charge
# columns: SiO2, HF, SiF6(2-), H+, H2O (products carry a minus sign)
composition = sp.Matrix([
    [1, 0, -1, 0, 0],
    [2, 0, 0, 0, -1],
    [0, 1, -6, 0, 0],
    [0, 1, 0, -1, -2],
    [0, 0, 2, -1, 0]])
null_vectors = composition.nullspace()
assert len(null_vectors) == 1
coefficients = null_vectors[0] / null_vectors[0][0]
assert list(coefficients) == [1, F_per_Si, 1, H_per_Si, 2]

# Depletion from the derived formula
face_area = np.pi * radius**2
oxide_volume = 2 * wafers * face_area * depth
silicon_removed = oxide_density * oxide_volume
HF_density = mass_fraction * bath_density / mass_HF
fluoride_initial = HF_density * volume
fluoride_bound = F_per_Si * silicon_removed
depletion = fluoride_bound / fluoride_initial

# Independent laboratory route: centimetres, grams and moles
half_disc = quad(lambda x: 2 * np.sqrt(15.0**2 - x**2), 0, 15.0)[0]
oxide_grams = 2.2 * (2 * half_disc) * 100 * 1.0e-6
oxide_moles = oxide_grams / mass_SiO2
HF_moles = 0.005 * 30000.0 * 1.0 / mass_HF
depletion_lab = 6 * oxide_moles / HF_moles
# The two routes use separately rounded densities, hence one percent.
assert abs(depletion_lab / depletion - 1) < 0.01

# Equilibrium of HF, F-, HF2- and H+
kT = const.k * temperature / const.e
standard_density = const.N_A * 1000 * 1e-30
K1 = np.exp(-dG_dissociation / kT)
K2 = np.exp(-dG_bifluoride / kT)
c0 = HF_density / standard_density


def species_at_proton(x, c):
    """HF, F- and HF2- at proton level x and unbound fluoride c."""
    quadratic = 2 * K1 * K2 / x
    linear = 1 + K1 / x
    y = 2 * c / (linear + np.sqrt(linear**2 + 4 * quadratic * c))
    return y, K1 * y / x, K1 * K2 * y**2 / x


def equilibrium(c, s):
    """HF, F-, HF2-, H+ for unbound fluoride c and SiF6(2-) level s."""
    def charge(x):
        y, F, B = species_at_proton(x, c)
        return x - F - B - 2 * s
    x = brentq(charge, 1e-9, 10.0, xtol=1e-15, rtol=1e-14)
    return np.array([*species_at_proton(x, c), x])


before = equilibrium(c0, 0.0)
s_after = c0 * depletion / F_per_Si
c_after = c0 * (1 - depletion)
after = equilibrium(c_after, s_after)
control = equilibrium(c_after, 0.0)


# Independent equilibrium: minimize the ideal-solution free energy
def gibbs_species(p, c, s):
    a = np.exp(p[0])
    b = a / (1 + np.exp(-p[1]))
    return np.array([c - a - b, a - b, b, a + 2 * s])


def free_energy(p, c, s):
    n = gibbs_species(p, c, s)
    if np.any(n <= 0):
        return 1e6
    g = np.array([0, dG_dissociation,
                  dG_dissociation + dG_bifluoride, 0]) / kT
    return float(np.sum(n * (g + np.log(n) - 1)))


for c, s, solved in ((c0, 0.0, before), (c_after, s_after, after)):
    best = minimize(free_energy, [np.log(0.01), 0.0], args=(c, s),
                    method="Nelder-Mead",
                    options={"xatol": 1e-8, "fatol": 1e-15,
                             "maxiter": 2000})
    # Rounding of the free energy limits the minimum to about 1e-7.
    assert np.allclose(gibbs_species(best.x, c, s), solved, rtol=1e-5)


# Linear response per unit fractional depletion
def bifluoride_response(dc, ds):
    y, F, B, x = before
    G = F + 2 * B
    D = y + F + 4 * B - G**2 / (2 * x)
    dlny = (dc + G * ds / x) / D
    dlnx = (G * dlny + 2 * ds) / (2 * x)
    return 2 * dlny - dlnx


slope_acid = bifluoride_response(-c0, c0 / F_per_Si)
slope_control = bifluoride_response(-c0, 0.0)
h = 1e-4
for slope, acid in ((slope_acid, 1.0), (slope_control, 0.0)):
    plus = equilibrium(c0 * (1 - h), acid * c0 * h / 6)[2]
    minus = equilibrium(c0 * (1 + h), -acid * c0 * h / 6)[2]
    numerical = np.log(plus / minus) / (2 * h)
    assert abs(numerical / slope - 1) < 1e-5

fall_acid = 1 - after[2] / before[2]
fall_control = 1 - control[2] / before[2]
# Terms of second order in the depletion are left out of the slopes.
assert abs(fall_acid / (-slope_acid * depletion) - 1) < 0.02
assert abs(fall_control / (-slope_control * depletion) - 1) < 0.02
# The released acid, not the fluoride loss alone, dominates the fall.
assert fall_acid - fall_control > fall_control > depletion

# Report
print(f"wafers: {wafers}")
print(f"wafer radius: {radius:.3e} angstrom")
print(f"depth removed per face: {depth:.0f} angstrom")
print(f"bath volume: {volume:.3e} angstrom^3")
print(f"HF mass fraction: {mass_fraction:.3f}")
print(f"oxide formula-unit density: {oxide_density:.3f} angstrom^-3")
print(f"bath mass density: {bath_density:.2f} u/angstrom^3")
print(f"HF molecular mass: {mass_HF:.3f} u")
print(f"fluorides bound per silicon: {coefficients[1]}")
print(f"protons released per silicon: {coefficients[3]}")
print(f"area of one face: {face_area:.4e} angstrom^2")
print(f"oxide volume removed: {oxide_volume:.4e} angstrom^3")
print(f"silicon atoms dissolved: {silicon_removed:.4e}")
print(f"initial HF density: {HF_density:.4e} angstrom^-3")
print(f"initial fluoride count: {fluoride_initial:.4e}")
print(f"fluoride count bound: {fluoride_bound:.4e}")
print(f"fluoride bound, converted: {fluoride_bound/const.N_A:.5f} mol")
print(f"fractional depletion f: {depletion:.6f}")
print(f"depletion in percent: {100*depletion:.4f} %")
print(f"f from gram-and-mole route: {depletion_lab:.6f}")
print(f"temperature: {temperature:.2f} K")
print(f"thermal energy: {kT:.6f} eV")
print(f"dissociation free energy: {dG_dissociation:.2f} eV")
print(f"HF2- formation free energy: {dG_bifluoride:.2f} eV")
print(f"standard density: {standard_density:.4e} angstrom^-3")
print(f"K1 (dimensionless): {K1:.4e}")
print(f"K2 (dimensionless): {K2:.4f}")
print(f"relative initial fluoride c0: {c0:.5f}")
for name, n0, n1 in zip(("HF", "F-", "HF2-", "H+"), before, after):
    print(f"{name} before, relative to standard: {n0:.6f}")
    print(f"{name} after, relative to standard: {n1:.6f}")
print(f"SiF6(2-) after, relative to standard: {s_after:.4e}")
print(f"d ln(HF2-)/df with acid release: {slope_acid:.4f}")
print(f"d ln(HF2-)/df without acid release: {slope_control:.4f}")
print(f"HF2- fall with acid release: {100*fall_acid:.4f} %")
print(f"HF2- fall without acid release: {100*fall_control:.4f} %")
print("all assertions hold")
```

Output:

```
wafers: 50
wafer radius: 1.500e+09 angstrom
depth removed per face: 100 angstrom
bath volume: 3.000e+28 angstrom^3
HF mass fraction: 0.005
oxide formula-unit density: 0.022 angstrom^-3
bath mass density: 0.60 u/angstrom^3
HF molecular mass: 20.006 u
fluorides bound per silicon: 6
protons released per silicon: 2
area of one face: 7.0686e+18 angstrom^2
oxide volume removed: 7.0686e+22 angstrom^3
silicon atoms dissolved: 1.5551e+21
initial HF density: 1.4996e-04 angstrom^-3
initial fluoride count: 4.4987e+24
fluoride count bound: 9.3305e+21
fluoride bound, converted: 0.01549 mol
fractional depletion f: 0.002074
depletion in percent: 0.2074 %
f from gram-and-mole route: 0.002071
temperature: 298.15 K
thermal energy: 0.025693 eV
dissociation free energy: 0.19 eV
HF2- formation free energy: -0.04 eV
standard density: 6.0221e-04 angstrom^-3
K1 (dimensionless): 6.1424e-04
K2 (dimensionless): 4.7439
relative initial fluoride c0: 0.24901
HF before, relative to standard: 0.223530
HF after, relative to standard: 0.223181
F- before, relative to standard: 0.008163
F- after, relative to standard: 0.008118
HF2- before, relative to standard: 0.008656
HF2- after, relative to standard: 0.008595
H+ before, relative to standard: 0.016820
H+ after, relative to standard: 0.016886
SiF6(2-) after, relative to standard: 8.6076e-05
d ln(HF2-)/df with acid release: -3.4038
d ln(HF2-)/df without acid release: -1.2526
HF2- fall with acid release: 0.7044 %
HF2- fall without acid release: 0.2598 %
all assertions hold
```
